**How metallic are the electrodes? Finite screening and the image potential in a thin oxide**

**The result and its premise**

A carrier of charge magnitude q sits at rest at distance x from one electrode, in a film of thickness d and permittivity ε. No bias is applied. Its image potential energy, counted from zero for the same carrier in an unbounded film material, is

V₀(x) = (q²/(16πεd)) [2γ + ψ(x/d) + ψ(1 − x/d)],

where ψ is the digamma function and γ is Euler's constant. Since ψ(1/2) = −γ − 2 ln 2, the mid-film value is

V₀(d/2) = −q² ln 2/(4πεd).

The assumption examined here is that both electrodes are perfect conductors, so that no field enters them. In degenerate silicon the field enters over a screening length L.

**Where the assumption enters**

Resolve the carrier's potential into waves of lateral wavenumber k. In the film each wave varies with depth as exp(±kz). Let the electrode have permittivity ε_s, a uniform carrier density up to a sharp interface, and linear Thomas–Fermi screening. Its potential then decays as exp(−κ|z|), with κ² = k² + 1/L².

Let a wave of unit amplitude at the interface return with amplitude −ρ. Continuity of the potential and of the normal displacement gives

εk(1 + ρ) = ε_s κ(1 − ρ),

ρ = (ε_s κ − εk)/(ε_s κ + εk).

A perfect conductor has L → 0, hence κ → ∞ and ρ = 1. This is the step at which the assumption enters.

Now sum the reflections that return to the carrier. Paths with one reflection contribute −ρ exp(−2kx) and −ρ exp(−2k(d − x)). The two paths with two reflections contribute ρ² exp(−2kd) each. Further round trips multiply these terms by a geometric series. The energy is half of q times the induced potential:

V(x) = (q²/(8πε)) ∫₀^∞ dk [2ρ²e^(−2kd) − ρe^(−2kx) − ρe^(−2k(d−x))] / [1 − ρ²e^(−2kd)].

For ρ = 1, expanding the denominator and integrating term by term gives

V₀(x) = (q²/(16πεd)) Σ [2/(n+1) − 1/(n + x/d) − 1/(n + 1 − x/d)], n = 0, 1, 2, …

This sum is the digamma formula above.

**The first correction**

Define the length s = εL/ε_s. For kL ≪ 1 and ks ≪ 1,

ρ = 1 − 2ks + 2k²s² + terms of third order in L.

Through second order this equals exp(−2ks). Inserting that exponential in the integral replaces x by x + s and d by d + 2s. Each electrode therefore acts as a perfect conductor whose surface lies a distance s behind the real interface.

At mid-film the displaced planes give

V(d/2) ≈ −q² ln 2/(4πε(d + 2s)).

The first-order correction is

δV₁ = +q² s ln 2/(2πεd²) = (2s/d) |V₀(d/2)|.

It is positive: finite screening weakens the image attraction, so the barrier is lowered less than the perfect-conductor formula says.

**Size for 1.5 nm SiO₂ between degenerate Si electrodes**

For silicon, take the compiled static relative permittivity 11.7 (Ioffe Institute, 300 K). For the oxide, a relative permittivity of 4 is assumed. Each electrode is modelled as a parabolic band with zero-temperature occupation, an assumed carrier density N = 2 × 10²⁰ cm⁻³ and an assumed Fermi energy E_F = 0.12 eV measured from the band edge.

In such a band N is proportional to E_F^(3/2), so dN/dE_F = 3N/(2E_F). The Thomas–Fermi relation 1/L² = (q²/ε_s) dN/dE_F then gives

L = √(2ε_s E_F/(3q²N)) = 0.509 nm,

s = 0.174 nm.

With d = 1.5 nm, the mid-film energies of this model are:

- Perfect conductors: V₀ = −166 meV.
- First-order correction: δV₁ = +38.6 meV, or 23.2 % of the lowering.
- Correction from displaced planes, without expanding in s/d: +31.3 meV.
- Correction from the full integral with the unexpanded ρ: +26.9 meV, or 16.1 % of the lowering.

The first-order term has the right sign but is 1.44 times the full correction. The reason is that L/d = 0.339 is not a small expansion parameter here. For this film the full integral should therefore supply the number. At mid-film it reduces to

V(d/2) = −(q²/(4πε)) ∫₀^∞ dk ρe^(−kd)/(1 + ρe^(−kd)).

In the model, this puts the mid-film barrier lowering at 139 meV instead of 166 meV.